# Steady Thickness and Stability of a Fluorocarbon Film under Fluorine Removal: a program that tests the result

```python
"""Steady thickness of a fluorocarbon film under deposition and fluorine removal.

Result under test: dx/dt = D - M*(1 - exp(-x/a)), with 0 < D < M, has the single
steady thickness x* = -a*ln(1 - D/M), which attracts every film with x(0) >= 0.
x: film thickness (nm); D: deposition rate (nm/min); a: absorption length (nm);
M: removal rate when all incoming fluorine is absorbed (nm/min).
The example is a TiN hard mask; its material and plasma inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

D, M, a = 60.0, 100.0, 2.0


def growth(x, dep=D):
    return dep - M * (1.0 - np.exp(-x / a))


def steady_formula(dep):
    return -a * np.log(1.0 - dep / M)


def numerical_root(function, upper=40.0):
    return brentq(function, 0.0, upper, xtol=1e-13)


def trajectory_formula(t, start, dep):
    if dep == M:
        return a * np.log(np.exp(start / a) + M * t / a)
    u_steady = M / (M - dep)
    decay = np.exp(-(M - dep) * t / a)
    return a * np.log(u_steady + (np.exp(start / a) - u_steady) * decay)


def integrate(start, dep, times):
    result = solve_ivp(lambda t, y: [growth(y[0], dep)],
                       (0.0, times[-1]), [start], t_eval=times,
                       rtol=1e-10, atol=1e-12)
    assert result.success
    return result.y[0]


def slab_absorption(thickness, returned=0.0, slabs=4000):
    """Add absorption slab by slab, down and then up after partial return."""
    flux, absorbed = 1.0, 0.0
    for direction in range(2):
        for _ in range(slabs):
            taken = flux * thickness / (slabs * a)
            absorbed += taken
            flux -= taken
        if direction == 0:
            flux *= returned
    return absorbed


# Absorption law from explicit slabs; tolerance covers finite slab width.
for thickness in (0.5, 2.0, 5.0):
    expected = 1.0 - np.exp(-thickness / a)
    assert abs(slab_absorption(thickness) - expected) < 3e-4

# Existence, uniqueness and the steady-thickness formula.
grid = np.linspace(0.0, 40.0, 4001)
for dep in (5.0, 20.0, 60.0, 90.0, 99.0):
    root = numerical_root(lambda x: growth(x, dep))
    assert abs(root - steady_formula(dep)) < 1e-9
    assert np.count_nonzero(np.diff(np.sign(growth(grid, dep))) != 0) == 1
for dep in (100.0, 120.0):
    assert np.all(growth(grid, dep) > 0.0)

x_star = steady_formula(D)
tau = a / (M - D)
step = 1e-4
slope = (growth(x_star + step) - growth(x_star - step)) / (2 * step)
assert abs(slope + 1.0 / tau) < 1e-6
nearby = integrate(x_star + 1e-4, D, np.array([0.0, tau]))
assert abs((nearby[-1] - x_star) / 1e-4 - np.exp(-1.0)) < 1e-3

# Global approach and the complete time-dependent solution.
times = np.linspace(0.0, 2.0, 201)
for start in (0.0, 1.0, 5.0, 20.0):
    path = integrate(start, D, times)
    assert np.max(np.abs(path - trajectory_formula(times, start, D))) < 1e-6
    assert abs(path[-1] - x_star) < 1e-6
early = np.linspace(0.0, 5 * tau, 101)
below = x_star - integrate(0.0, D, early)
above = integrate(10.0, D, early) - x_star
assert np.all(below <= x_star * np.exp(-early / tau) + 1e-8)
assert np.all(above >= (10.0 - x_star) * np.exp(-early / tau) - 1e-8)

# Films at and above the deposition limit.
for dep in (100.0, 120.0):
    path = integrate(0.0, dep, times)
    assert np.max(np.abs(path - trajectory_formula(times, 0.0, dep))) < 1e-6
late_speed = (path[-1] - path[-2]) / (times[-1] - times[-2])
assert abs(late_speed - (120.0 - M)) < 1e-4


def approach_time(start, end):
    u_steady = M / (M - D)
    return tau * np.log((np.exp(start / a) - u_steady)
                        / (np.exp(end / a) - u_steady))


growth_time = approach_time(0.0, 0.9 * x_star)
thinning_time = approach_time(10.0, 1.1 * x_star)
for start, end, predicted in ((0.0, 0.9 * x_star, growth_time),
                              (10.0, 1.1 * x_star, thinning_time)):
    measured = quad(lambda x: 1.0 / growth(x), start, end)[0]
    assert abs(measured - predicted) < 1e-8

root_high = numerical_root(lambda x: growth(x, D + 0.01))
root_low = numerical_root(lambda x: growth(x, D - 0.01))
sensitivity = (root_high - root_low) / 0.02
assert abs(sensitivity - tau) < 1e-6
transmitted = 1.0 - D / M
assert abs(1.0 - slab_absorption(x_star) - transmitted) < 3e-4
protection = M / (M - D)

# Rough material and plasma inputs; number densities are in cm^-3.
film_density, tin_density = 2.0, 5.2
carbon_density = film_density * const.Avogadro / (12.011 + 18.998)
tin_units = tin_density * const.Avogadro / (47.867 + 14.007)
cm_s_to_nm_min = 1e7 * 60.0
f_per_carbon, f_per_tin = 3.0, 4.0
fluorine_flux = f_per_carbon * carbon_density * M / cm_s_to_nm_min
gas_temperature = 400.0
fluorine_mass = 18.998 * const.atomic_mass
speed = np.sqrt(8 * const.k * gas_temperature / (np.pi * fluorine_mass))
fluorine_density = 4.0 * fluorine_flux * 1e4 / speed
minimum_pressure = (fluorine_density * const.k * gas_temperature
                    / const.torr * 1e3)
reaction_probability = 0.1
bare_tin_loss = (reaction_probability * fluorine_flux / f_per_tin
                 / tin_units * cm_s_to_nm_min)
covered_tin_loss = bare_tin_loss * transmitted

# Constant sputtering.
ion_current, sputter_yield = 1.0, 0.1
sputter_rate = (ion_current * 1e-3 / const.e * sputter_yield
                / carbon_density * cm_s_to_nm_min)
x_sputter = steady_formula(D - sputter_rate)
root = numerical_root(lambda x: growth(x) - sputter_rate)
assert abs(root - x_sputter) < 1e-9

# Nitrogen release, with at most one carbon atom removed per nitrogen atom.
nitrogen_rate = (reaction_probability * fluorine_flux / f_per_tin
                 / carbon_density * cm_s_to_nm_min)
x_nitrogen = a * np.log((M - nitrogen_rate) / (M - D))
root = numerical_root(lambda x: growth(x) - nitrogen_rate * np.exp(-x / a))
assert abs(root - x_nitrogen) < 1e-9
critical_probability = D / (nitrogen_rate / reaction_probability)

# Unreacted fluorine crosses the film a second time.
def return_absorption(x):
    e = np.exp(-x / a)
    return 1.0 - reaction_probability * e - (1.0 - reaction_probability) * e**2


for thickness in (0.5, 2.0):
    counted = slab_absorption(thickness, 1.0 - reaction_probability)
    assert abs(counted - return_absorption(thickness)) < 6e-4
x_return = numerical_root(lambda x: D - M * return_absorption(x))


def combined_growth(x):
    return (D - sputter_rate - M * return_absorption(x)
            - nitrogen_rate * np.exp(-x / a))


x_combined = numerical_root(combined_growth)
assert np.all(np.diff(combined_growth(np.linspace(0.0, 10.0, 1001))) < 0.0)

# Diffusion and absorption, integrated upward from a perfect sink.
x_diffusion = a * np.arccosh(M / (M - D))


def diffusion_transmission(x):
    result = solve_ivp(lambda z, y: [y[1], y[0]], (0.0, x / a),
                       [0.0, 1.0], rtol=1e-10, atol=1e-12)
    return 1.0 / result.y[1, -1]


diffusion_root = brentq(
    lambda x: D - M * (1.0 - diffusion_transmission(x)), 0.1, 10.0)
assert abs(diffusion_root - x_diffusion) < 1e-6

# Upper estimate: mobile fluorine is as dense as carbon throughout the film.
filling_time = carbon_density * x_star * 1e-7 / fluorine_flux
atomic_spacing = carbon_density ** (-1.0 / 3.0) * 1e7


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Deposition rate D", D, "nm/min")
show("Full-absorption removal rate M", M, "nm/min")
show("Absorption length a", a, "nm")
show("Ratio D/M", D / M, "(no unit)")
show("Steady thickness", x_star, "nm")
show("Steady thickness, converted", x_star * 10, "angstrom")
show("Relaxation time", tau * 60, "s")
show("Bare surface to 90% of steady thickness", growth_time * 60, "s")
show("From 10 nm to 110% of steady thickness", thinning_time * 60, "s")
show("Thickness change per unit D", sensitivity, "nm/(nm/min)")
for dep in (20.0, 90.0, 99.0):
    print(f"At D = {dep:g} nm/min: thickness {steady_formula(dep):.4g} nm, "
          f"relaxation time {60 * a / (M - dep):.4g} s")
for dep in (100.0, 120.0):
    print(f"At D = {dep:g} nm/min: thickness after 1 min from bare "
          f"{trajectory_formula(1.0, 0.0, dep):.4g} nm")
show("Late growth speed at D = 120 nm/min", late_speed, "nm/min")
show("Transmitted fluorine fraction", transmitted, "(no unit)")
show("Protection factor", protection, "(no unit)")
show("Film density, rough", film_density, "g/cm3")
show("TiN density, rough", tin_density, "g/cm3")
show("Film carbon density", carbon_density, "cm^-3", 3)
show("TiN formula-unit density", tin_units, "cm^-3", 3)
show("Incoming fluorine flux used by model", fluorine_flux, "cm^-2 s^-1", 3)
show("Gas temperature, rough", gas_temperature, "K")
show("Minimum fluorine partial pressure", minimum_pressure, "mTorr", 3)
show("TiN reaction probability, assumed", reaction_probability, "(no unit)")
show("TiN loss without film", bare_tin_loss, "nm/min", 3)
show("TiN loss with steady film", covered_tin_loss, "nm/min", 3)
show("Ion current density, rough", ion_current, "mA/cm2")
show("Carbon sputter yield, rough", sputter_yield, "atoms/ion")
show("Film sputter rate", sputter_rate, "nm/min", 3)
show("Thickness with sputtering", x_sputter, "nm", 3)
show("Nitrogen removal coefficient B", nitrogen_rate, "nm/min", 3)
show("Thickness with nitrogen release", x_nitrogen, "nm", 3)
show("Reaction probability at which B = D", critical_probability, "(no unit)", 3)
show("Thickness with returning fluorine", x_return, "nm", 3)
show("Thickness with these three effects", x_combined, "nm", 3)
show("Thickness with diffusion to perfect sink", x_diffusion, "nm", 3)
show("Fluorine filling time, upper estimate", filling_time, "s", 3)
show("Filling time / relaxation time", filling_time / (60 * tau), "(no unit)", 3)
show("Mean carbon spacing", atomic_spacing, "nm", 3)
show("Steady thickness / carbon spacing", x_star / atomic_spacing, "(no unit)", 3)
print("tests ok")
```

Output:

```
Deposition rate D: 60 nm/min
Full-absorption removal rate M: 100 nm/min
Absorption length a: 2 nm
Ratio D/M: 0.6 (no unit)
Steady thickness: 1.833 nm
Steady thickness, converted: 18.33 angstrom
Relaxation time: 3 s
Bare surface to 90% of steady thickness: 5.774 s
From 10 nm to 110% of steady thickness: 19.23 s
Thickness change per unit D: 0.05 nm/(nm/min)
At D = 20 nm/min: thickness 0.4463 nm, relaxation time 1.5 s
At D = 90 nm/min: thickness 4.605 nm, relaxation time 12 s
At D = 99 nm/min: thickness 9.21 nm, relaxation time 120 s
At D = 100 nm/min: thickness after 1 min from bare 7.864 nm
At D = 120 nm/min: thickness after 1 min from bare 23.58 nm
Late growth speed at D = 120 nm/min: 20 nm/min
Transmitted fluorine fraction: 0.4 (no unit)
Protection factor: 2.5 (no unit)
Film density, rough: 2 g/cm3
TiN density, rough: 5.2 g/cm3
Film carbon density: 3.88e+22 cm^-3
TiN formula-unit density: 5.06e+22 cm^-3
Incoming fluorine flux used by model: 1.94e+16 cm^-2 s^-1
Gas temperature, rough: 400 K
Minimum fluorine partial pressure: 0.0482 mTorr
TiN reaction probability, assumed: 0.1 (no unit)
TiN loss without film: 5.76 nm/min
TiN loss with steady film: 2.3 nm/min
Ion current density, rough: 1 mA/cm2
Carbon sputter yield, rough: 0.1 atoms/ion
Film sputter rate: 9.64 nm/min
Thickness with sputtering: 1.4 nm
Nitrogen removal coefficient B: 7.5 nm/min
Thickness with nitrogen release: 1.68 nm
Reaction probability at which B = D: 0.8 (no unit)
Thickness with returning fluorine: 0.977 nm
Thickness with these three effects: 0.632 nm
Thickness with diffusion to perfect sink: 3.13 nm
Fluorine filling time, upper estimate: 0.367 s
Filling time / relaxation time: 0.122 (no unit)
Mean carbon spacing: 0.295 nm
Steady thickness / carbon spacing: 6.21 (no unit)
tests ok
```
